# Margin comments on the phonon sum rules

**The lines commented on.** For a phonon of wavevector $q$ and bare frequency $\Omega$, with propagator $D$, spectral function $B$ and self-energy $\Pi$,

$$\int_{-\infty}^{\infty}\omega B(q,\omega)\,d\omega=2\Omega,\qquad D(q,z)\to\frac{2\Omega}{z^2},\qquad \int_0^\infty\frac{2B(q,\omega)}{\omega}\,d\omega=\frac{2\Omega}{\Omega^2+2\Omega\,\Pi(q,0)} .$$

For a self-energy of the form in comment 7, this mode has no growing solution when the last denominator is positive.

## 1. "Let the phonons couple to the electrons"

Set $\hbar=1$, so that frequencies are energies. Take one branch with $\Omega_k=\Omega_{-k}>0$ and write $\Omega=\Omega_q$. The Hamiltonian is

$$H=\tfrac12\sum_k\Omega_k\,(p_kp_{-k}+u_ku_{-k})+V .$$

Here $u_k^\dagger=u_{-k}$, $p_k^\dagger=p_{-k}$ and $[u_k,p_{k'}]=i\,\delta_{k',-k}$. The term $V$ holds the electronic Hamiltonian, the coupling and any anharmonicity. It may contain every $u_k$ and all electron operators, but no $p_k$.

The coupling is thus independent of the *lattice* momentum. Its matrix element may still depend on the electron's wavevector, because electron operators commute with $u_q$.

The state is thermal, with weights $\rho_n=e^{-\beta E_n}/Z$, where $E_n$ are the eigenvalues of $H-\mu N$ and $N$ is the conserved electron number. The crystal is periodic and has inversion symmetry, and the traces below are taken to converge.

## 2. "Define the spectral function"

Let $A_q=\sqrt2\,u_q=b_q+b_{-q}^\dagger$ and, for $\operatorname{Im}z>0$,

$$D(q,z)=-i\int_0^\infty e^{izt}\,\langle[A_q(t),A_{-q}(0)]\rangle\,dt .$$

Insert eigenstates. A matrix element $\langle m|A_q(t)|n\rangle$ carries the phase $e^{-i(E_n-E_m)t}$, and $-i\int_0^\infty e^{i(z-\omega)t}dt=1/(z-\omega)$. After the labels are exchanged in the second half of the commutator,

$$D(q,z)=\int_{-\infty}^{\infty}\frac{B(q,\omega)}{z-\omega}\,d\omega,$$

$$B(q,\omega)=\sum_{mn}(\rho_m-\rho_n)\,|\langle m|A_q|n\rangle|^2\,\delta(\omega-E_n+E_m).$$

On the real axis this means $B=-\frac1\pi\operatorname{Im}D(q,\omega+i0^+)$. Two properties follow.

- **Sign.** If $E_n>E_m$, then $\rho_m>\rho_n$. Hence $\omega B\ge0$.
- **Parity.** Exchanging $m$ and $n$ gives $B(q,-\omega)=-B(-q,\omega)$, since $A_q^\dagger=A_{-q}$. Inversion symmetry gives $B(-q,\omega)=B(q,\omega)$, so $B$ is odd in $\omega$.

## 3. "The first moment follows from the commutator"

Multiply $B$ by $\omega$ and integrate. Each delta function replaces $\omega$ by $E_n-E_m$, and $(E_n-E_m)\langle m|A_q|n\rangle=\langle m|[A_q,H]|n\rangle$, because $A_q$ commutes with $N$. Therefore

$$\int_{-\infty}^{\infty}\omega B\,d\omega=\langle[[A_q,H],A_{-q}]\rangle .$$

Since $V$ commutes with $u_q$, only the kinetic term contributes to the inner commutator. The terms $k=q$ and $k=-q$ give equal parts:

$$[u_q,H]=\tfrac12\Omega\,(ip_q+ip_q)=i\Omega p_q .$$

The outer commutator is then a number:

$$[[A_q,H],A_{-q}]=2i\Omega\,[p_q,u_{-q}]=2i\Omega(-i)=2\Omega .$$

The thermal average of a number is that number, so the temperature and the coupling strength drop out.

**What the premise on $V$ excludes.** Add $\tfrac12\sum_k\lambda\,p_kp_{-k}$. Then $[u_q,H]=i(\Omega+\lambda)p_q$, and the moment becomes $2(\Omega+\lambda)$. Add instead $\sum_k p_{-k}X_k$ with electronic operators $X_k$. The inner commutator gains $iX_q$, which commutes with $u_{-q}$, and the moment stays as it was. Absence of $p_k$ from $V$ is therefore sufficient but not necessary.

## 4. "Hence $D$ tends to $2\Omega/z^2$"

Expanding $1/(z-\omega)$ under the integral would call for higher moments, which need not exist. Parity avoids the expansion. Average the integrand over $\omega$ and $-\omega$:

$$D(q,z)=\int_{-\infty}^{\infty}\frac{\omega B(q,\omega)}{z^2-\omega^2}\,d\omega .$$

Put $z=i\eta$ with $\eta>0$:

$$-\eta^2D(q,i\eta)=\int_{-\infty}^{\infty}\omega B\,\frac{\eta^2}{\eta^2+\omega^2}\,d\omega .$$

The integrand is non-negative and rises with $\eta$ towards $\omega B$. By monotone convergence the right side tends to $2\Omega$. So $z^2D\to2\Omega$ along the imaginary axis, and the first moment alone was needed.

## 5. "Insert the Dyson equation"

For $V$ without any phonon operator, the mode has weight $+1$ at $\Omega$ and $-1$ at $-\Omega$:

$$D_0(z)=\frac1{z-\Omega}-\frac1{z+\Omega}=\frac{2\Omega}{z^2-\Omega^2}.$$

Define $\Pi$ by $D^{-1}=D_0^{-1}-\Pi$. Then

$$D(q,z)=\frac{2\Omega}{z^2-\Omega^2-2\Omega\,\Pi(q,z)} .$$

Comparison with comment 4 shows that $\Pi(q,i\eta)/\eta^2\to0$ as $\eta\to\infty$. An approximate self-energy that violates this changes the first moment.

## 6. "Set the frequency to zero"

Let $\eta\to0^+$ in

$$-D(q,i\eta)=\int_{-\infty}^{\infty}\frac{\omega B}{\eta^2+\omega^2}\,d\omega .$$

The integrand now rises as $\eta$ falls, and monotone convergence applies again. With $B/\omega$ even,

$$-D(q,i0^+)=\int_{-\infty}^{\infty}\frac B\omega\,d\omega=\int_0^\infty\frac{2B}\omega\,d\omega .$$

The Dyson form gives $-D(q,i0^+)=2\Omega/(\Omega^2+2\Omega\,\Pi(q,0))$, where $\Pi(q,0)$ means the limit $z\to i0^+$. Equating the two expressions proves the second sum rule.

**Why the limit is specified.** The Matsubara function at zero frequency is $-\int_0^\beta\langle A_q(\tau)A_{-q}(0)\rangle d\tau$. A pair of states with $E_n\ne E_m$ contributes $-(\rho_m-\rho_n)|\langle m|A_q|n\rangle|^2/(E_n-E_m)$ to it, as in the integral above. A pair with $E_n=E_m$ contributes $-\beta\rho_m|\langle m|A_q|n\rangle|^2$, whereas its weight in $B$ vanishes. The two static functions agree if such pairs have no matrix element of $A_q$.

**Reading both rules together.** By the first rule, $\omega B/\Omega$ is a normalised weight on $\omega>0$. Write $\langle\cdot\rangle_B$ for its average and $W_s^2=\Omega^2+2\Omega\,\Pi(q,0)$. The second rule becomes

$$\langle\omega^{-2}\rangle_B=\frac1{W_s^2}.$$

So $W_s$ is defined by an average over the whole spectrum, and it need not be the position of a peak.

## 7. "No growing solution when the denominator is positive"

**In equilibrium.** $B\ge0$ for $\omega>0$, and the first sum rule forbids $B=0$ throughout. The integral of $2B/\omega$ is therefore positive. If it is finite, $W_s^2>0$.

**For a chosen self-energy.** A model $\Pi$ could make $W_s^2$ negative. To see what this means, suppose

$$\Pi(q,z)=\Pi_\infty+\int_0^\infty\frac{2\nu S(\nu)}{z^2-\nu^2}\,d\nu,\qquad S(\nu)\ge0,$$

with $\Pi_\infty$ real and a finite limit $\Pi(q,0)$. Look for zeros of the denominator of $D$ in the upper half-plane.

Off the imaginary axis $\operatorname{Im}z^2\neq0$, and

$$\operatorname{Im}\,(z^2-\Omega^2-2\Omega\Pi)=\operatorname{Im}z^2\left[1+2\Omega\int_0^\infty\frac{2\nu S}{|z^2-\nu^2|^2}\,d\nu\right]\neq0 .$$

No zero lies there. On the axis, minus the denominator is

$$F(\eta)=\eta^2+\Omega^2+2\Omega\,\Pi(q,i\eta).$$

The integral in $\Pi(q,i\eta)$ is $-\int_0^\infty 2\nu S/(\eta^2+\nu^2)\,d\nu$, which does not fall as $\eta$ grows. So $F$ increases strictly from $F(0)=W_s^2$ to infinity. It has a zero at some $\eta>0$ if and only if $W_s^2<0$. That zero is a pole of $D$ at $z=i\eta$, and its time dependence $e^{-izt}=e^{\eta t}$ is a growing displacement.

If $W_s^2>0$, then $D$ is analytic in the upper half-plane. If it is also continuous on the real axis and falls as $1/z^2$, Cauchy's theorem returns the representation of comment 2, and both sum rules hold for the model.

## 8. Numbers for a soft charge-density-wave mode

Take a model mode for the setting of NbSe$_2$ above 33 K. All its parameters are assumed, and the results belong to the model: bare frequency $\Omega=$ 10 meV, relaxation rate $\Gamma=$ 20 meV, instability temperature $T_c=$ 33 K and temperature scale $\Theta=$ 300 K. The assumed self-energy is

$$\Pi(q,z)=-\frac{P\,\Gamma}{\Gamma-iz},\qquad P=\frac\Omega2\left(1-\frac{T-T_c}\Theta\right).$$

It has the form required in comment 7, with $\Pi_\infty=0$ and $S(\nu)=P\Gamma\nu/[\pi(\Gamma^2+\nu^2)]$. Its static value is $-P$, so

$$W_s^2=\Omega^2-2\Omega P=\Omega^2\,\frac{T-T_c}\Theta .$$

With $x=\omega/\Omega$, $g=\Gamma/\Omega$ and $s=2P/\Omega$, the imaginary part of $D$ gives

$$\Omega B=\frac2\pi\,\frac{J}{R^2+J^2},\qquad R=x^2-1+\frac{s g^2}{g^2+x^2},\qquad J=\frac{s g x}{g^2+x^2}.$$

At $T=$ 60 K, $P=$ 4.55 meV and $W_s=$ 3.00 meV. Numerical integration of this $B$ gives:

| Quantity | From the integral | From the sum rule |
|---|---|---|
| $\int_{-\infty}^{\infty}\omega B\,d\omega$ (meV) | 20.0 | 20.0 |
| $\int_0^\infty(2B/\omega)\,d\omega$ (meV$^{-1}$) | 2.22 | 2.22 |

The uncoupled mode has the same first moment, while its second integral is $2/\Omega=$ 0.200 meV$^{-1}$. Softening thus multiplies the static response by 11.1.

The maximum of $B$ lies at 2.30 meV, below $W_s$. Frequencies from zero to $\Omega/2$ supply 47.3 % of the positive-frequency half of the first moment, $\int_0^\infty\omega B\,d\omega$, and 92.0 % of the second integral, so the static rule weights the soft part of the spectrum more heavily.

Continue the same self-energy to 27 K. Now $W_s^2<0$, and $F(\eta)=0$ has the root $\eta=$ 0.372 meV: the undistorted lattice of the model is unstable, as the sign of the static denominator requires.